# Bias delay in a pulsed-plasma afterglow cooled by wall losses: a program that tests the result

```python
"""
Afterglow delay before a bias is applied in a pulsed plasma.
Result under test: with wall losses as the only electron cooling, Maxwellian
electrons and an edge density assumed to stay at exp(-1/2) of the bulk density,
    T(t) = T0/(1 + t/tau)^2,   e V(t) = Lambda T(t),
    delay = tau*(sqrt(V0/V1) - 1),   tau = 2/(kappa*nu0),
    Lambda = 1/2 + ln(M/(2 pi m))/2,  kappa = (2/3)(Lambda + 1/2),
    nu0 = exp(-1/2)*sqrt(T0/M)/L.
T: electron temperature (energy), V: plasma potential to grounded wall,
m, M: electron and ion mass, L: chamber volume / wall area,
nu0: initial wall-loss frequency, V0, V1: initial and target potential.
Lengths in cm, masses in g, energies in eV (converted to erg for speeds).
The independent side integrates the particle and energy balances, with
the potential found from numerical Maxwellian fluxes at every instant.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

ERG_PER_EV = const.e * 1e7
m_e = const.m_e * 1e3
ion_mass_u = 40.0
M_ion = ion_mass_u * const.atomic_mass * 1e3
radius, height = 20.0, 30.0
volume = np.pi * radius**2 * height
area = 2 * np.pi * radius**2 + 2 * np.pi * radius * height
L = volume / area
V0, V1 = 15.0, 3.0
nu_gas = 1e7
gas_kelvin = 300.0
T_gas = const.k * gas_kelvin / const.e

# Derived formulas
Lambda = 0.5 + 0.5 * np.log(M_ion / (2 * np.pi * m_e))
T0 = V0 / Lambda
T1 = V1 / Lambda
bohm0 = np.sqrt(T0 * ERG_PER_EV / M_ion)
nu0 = np.exp(-0.5) * bohm0 / L
kappa = (2 / 3) * (Lambda + 0.5)
tau = 2 / (kappa * nu0)
delay = tau * (np.sqrt(V0 / V1) - 1)
density_left = (V1 / V0)**(1 / kappa)


def maxwell_moment(barrier_ratio, with_energy):
    """Integral over normal speeds (in sqrt(T/m)) that pass the barrier."""
    start = np.sqrt(2 * barrier_ratio)

    def integrand(s):
        # normal energy s^2/2 plus two transverse degrees of freedom
        weight = s**2 / 2 + 1 if with_energy else 1.0
        return weight * s * np.exp(-s**2 / 2) / np.sqrt(2 * np.pi)

    return quad(integrand, start, start + 10, epsabs=0, epsrel=1e-10)[0]


def wall_state(T):
    """Ion flux per bulk density, potential (V), energy per electron (eV)."""
    ion_flux = np.exp(-0.5) * np.sqrt(T * ERG_PER_EV / M_ion)
    speed = np.sqrt(T * ERG_PER_EV / m_e)

    def imbalance(b):
        return np.log(speed * maxwell_moment(b, False) / ion_flux)

    b = brentq(imbalance, 0.1, 12.0, xtol=1e-11)
    energy = T * maxwell_moment(b, True) / maxwell_moment(b, False)
    return ion_flux, b * T, energy


def integrate_afterglow(gas_frequency):
    """State: relative density and energy density; time in microseconds."""
    def rates(t, y):
        n, W = y
        T = W / (1.5 * n)
        ion_flux, _, energy = wall_state(T)
        loss = n * ion_flux / L
        elastic = 1.5 * n * (2 * m_e / M_ion) * gas_frequency * (T - T_gas)
        return [-loss * 1e-6, -(loss * energy + elastic) * 1e-6]

    def target(t, y):
        return wall_state(y[1] / (1.5 * y[0]))[1] - V1

    target.terminal = True
    T_start = brentq(lambda T: wall_state(T)[1] - V0, 0.5, 10.0)
    run = solve_ivp(rates, (0, 100), [1.0, 1.5 * T_start], method="DOP853",
                    rtol=1e-8, atol=1e-11, max_step=2.0, events=target,
                    dense_output=True)
    assert len(run.t_events[0]) == 1
    return run, run.t_events[0][0], run.y_events[0][0]


# Bohm condition: sign of the space charge for ions entering at mach * u_B
def space_charge(drop, mach):
    return (1 + 2 * drop / mach**2)**-0.5 - np.exp(-drop)


drops = np.linspace(1e-3, 6, 2000)
assert np.all(space_charge(drops, 1.0) > 0)
assert space_charge(0.01, 0.95) < 0

# Potential and energy per escaping electron at two temperatures
for T_test in (T0, T1):
    _, potential, energy = wall_state(T_test)
    assert abs(potential / (Lambda * T_test) - 1) < 1e-8
    assert abs(energy / (potential + 2 * T_test) - 1) < 1e-8
energy_start = wall_state(T0)[2]

# Full balances against the inverse-square law, the delay and the density
run, delay_num, end_state = integrate_afterglow(0.0)
assert abs(delay_num / (delay * 1e6) - 1) < 1e-5
assert abs(end_state[0] / density_left - 1) < 1e-5
samples = {}
for t_us in (5.0, 10.0, 20.0):
    n, W = run.sol(t_us)
    samples[t_us] = wall_state(W / (1.5 * n))[1]
    law = V0 / (1 + t_us * 1e-6 / tau)**2
    assert abs(samples[t_us] / law - 1) < 1e-5

# Exponential guess with the same initial slope is too short
delay_exp = 0.5 * tau * np.log(V0 / V1)
n, W = run.sol(delay_exp * 1e6)
V_at_exp = wall_state(W / (1.5 * n))[1]
assert delay_exp < delay and V_at_exp > V1
step = 1e-3
n, W = run.sol(step)
slope_num = (W / (1.5 * n) / T0 - 1) / (step * 1e-6)
assert abs(slope_num / (-2 / tau) - 1) < 1e-3

# Elastic electron cooling by the gas alone, with the ion flux law unchanged,
# shortens the delay slightly; ion-gas collisions are not included
_, delay_gas, _ = integrate_afterglow(nu_gas)
assert delay_gas < delay_num
assert 1 - delay_gas / delay_num < 0.02

print(f"Ion mass: {ion_mass_u:.1f} u")
print(f"Chamber radius: {radius:.1f} cm")
print(f"Chamber height: {height:.1f} cm")
print(f"Volume / wall area L: {L:.3f} cm")
print(f"Initial potential V0: {V0:.1f} V")
print(f"Target potential V1: {V1:.1f} V")
print(f"Mass ratio M/m: {M_ion / m_e:.1f}")
print(f"Lambda = eV/T: {Lambda:.4f}")
print(f"Initial electron temperature T0: {T0:.4f} eV")
print(f"Final electron temperature T1: {T1:.4f} eV")
print(f"Initial energy taken per escaping electron: {energy_start:.3f} eV")
print(f"Initial Bohm speed: {bohm0:.4e} cm/s")
print(f"Initial wall-loss frequency nu0: {nu0:.4e} 1/s")
print(f"kappa: {kappa:.4f}")
print(f"Cooling time tau: {tau * 1e6:.3f} microseconds")
print(f"Ratio delay/tau: {delay / tau:.4f}")
print(f"Delay from formula: {delay * 1e6:.3f} microseconds")
print(f"Delay from integrated balances: {delay_num:.3f} microseconds")
print(f"Density left, formula: {density_left:.4f} of initial")
print(f"Density left, integrated: {end_state[0]:.4f} of initial")
for t_us, potential in samples.items():
    print(f"Integrated potential at {t_us:.0f} microseconds: {potential:.3f} V")
print(f"Exponential-guess delay: {delay_exp * 1e6:.3f} microseconds")
print(f"Potential actually left at that time: {V_at_exp:.3f} V")
print(f"Gas momentum-transfer frequency: {nu_gas:.1e} 1/s")
print(f"Gas temperature: {gas_kelvin:.0f} K")
print(f"Delay with elastic gas cooling: {delay_gas:.3f} microseconds")
print(f"Shortening by elastic cooling: {100 * (1 - delay_gas / delay_num):.2f} percent")
print("tests ok")
```

It prints:

```
Ion mass: 40.0 u
Chamber radius: 20.0 cm
Chamber height: 30.0 cm
Volume / wall area L: 6.000 cm
Initial potential V0: 15.0 V
Target potential V1: 3.0 V
Mass ratio M/m: 72915.5
Lambda = eV/T: 5.1796
Initial electron temperature T0: 2.8960 eV
Final electron temperature T1: 0.5792 eV
Initial energy taken per escaping electron: 20.792 eV
Initial Bohm speed: 2.6430e+05 cm/s
Initial wall-loss frequency nu0: 2.6718e+04 1/s
kappa: 3.7864
Cooling time tau: 19.770 microseconds
Ratio delay/tau: 1.2361
Delay from formula: 24.437 microseconds
Delay from integrated balances: 24.437 microseconds
Density left, formula: 0.6537 of initial
Density left, integrated: 0.6537 of initial
Integrated potential at 5 microseconds: 9.555 V
Integrated potential at 10 microseconds: 6.615 V
Integrated potential at 20 microseconds: 3.707 V
Exponential-guess delay: 15.909 microseconds
Potential actually left at that time: 4.605 V
Gas momentum-transfer frequency: 1.0e+07 1/s
Gas temperature: 300 K
Delay with elastic gas cooling: 24.333 microseconds
Shortening by elastic cooling: 0.43 percent
tests ok
```
